# How a finite oxide barrier shifts triangular-well subbands: a numerical check

```python
# Result under test: a high finite oxide barrier lowers the low levels of a
# triangular well almost equally, as if the hard wall moved outward by
#     delta0 = (m_ox/m_ch) / kappa0,   kappa0 = sqrt(2 m_ox U0)/hbar,
# shift_n = e F delta0 [1 + (1/2 - r/3) E_n/U0 + ...],   r = m_ox/m_ch.
# Channel: z > 0, potential energy e F z, mass m_ch. Oxide: z < 0, barrier U0,
# mass m_ox. psi and psi'/m are continuous. E_n: hard-wall levels.
# Energies in eV, lengths in nm, fields in V/nm, masses in electron masses.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2 m_e)
FIELD = 0.05            # channel field
U0 = 3.1                # barrier height
M_CH, M_LIGHT, M_OX = 0.916, 0.19, 0.5
EPS_CH, EPS_OX = 11.7, 3.9
T_OX, L_CH, STEP = 3.0, 25.0, 0.005
N_INV = 0.01            # inversion electrons per nm^2
N_ACC = 4e-4            # acceptors per nm^3
TEMP = 300.0
COUNT = 4
ZEROS = -ai_zeros(COUNT)[0]


def grid_levels(mass, potential, oxide=None, h=STEP):
    """Finite-volume levels; oxide=None means a hard wall at z = 0."""
    n_ox = 0 if oxide is None else round(T_OX / h)
    z = h * np.arange(1 - n_ox, round(L_CH / h))
    links = np.append(z - h / 2, z[-1] + h / 2)
    hop = KIN / h**2 / np.where(links < 0, M_OX, mass)
    v = potential(np.maximum(z, 0.0))
    if oxide is not None:
        v[z < 0] = oxide(z[z < 0])
        v[z == 0] = 0.5 * (v[z == 0] + oxide(0.0))
    energy, vec = eigh_tridiagonal(hop[:-1] + hop[1:] + v, -hop[1:-1],
                                   select='i', select_range=(0, COUNT - 1))
    return energy, z, vec / np.sqrt(h)


def airy_length(mass, field):
    return (KIN / (mass * field))**(1 / 3)


def wall_shift(mass):
    return M_OX / mass / np.sqrt(M_OX * U0 / KIN)


def matched_levels(mass, field):
    """Roots of psi(0) = delta(E) psi'(0) with the Airy solution."""
    ell = airy_length(mass, field)

    def mismatch(energy):
        ai, aip = airy(-energy / (field * ell))[:2]
        delta = M_OX / mass / np.sqrt(M_OX * (U0 - energy) / KIN)
        return ai - delta / ell * aip

    return np.array([brentq(mismatch, a * field * ell
                            - 2 * field * wall_shift(mass),
                            a * field * ell, xtol=1e-14) for a in ZEROS])


def linear(z):
    return FIELD * z


def flat_oxide(z):
    return U0 + 0.0 * z


# --- main ladder: diagonalization against matching and closed formula
ell, delta0, ratio = airy_length(M_CH, FIELD), wall_shift(M_CH), M_OX / M_CH
hard_formula = ZEROS * FIELD * ell
hard, z_hard, psi_hard = grid_levels(M_CH, linear)
finite = grid_levels(M_CH, linear, flat_oxide)[0]
matched = matched_levels(M_CH, FIELD)
shift = hard - finite
leading = FIELD * delta0
corrected = leading * (1 + (0.5 - ratio / 3) * hard_formula / U0)
assert np.max(abs(hard - hard_formula)) < 2e-5
assert np.max(abs(finite - matched)) < 2e-5
assert np.max(abs(shift - (hard_formula - matched))) < 2e-6
assert np.max(abs(shift - corrected)) < 2e-5
assert np.ptp(shift) / shift[0] < 0.04
unweighted = leading / ratio            # penetration length without masses
assert abs(unweighted / shift[0] - 1) > 0.5
coarse = (grid_levels(M_CH, linear, h=2 * STEP)[0]
          - grid_levels(M_CH, linear, flat_oxide, 2 * STEP)[0])
mesh_change = np.max(abs(coarse - shift))
assert mesh_change < 5e-6

# --- the shift is proportional to the field
double = (grid_levels(M_CH, lambda z: 2 * FIELD * z)[0]
          - grid_levels(M_CH, lambda z: 2 * FIELD * z, flat_oxide)[0])
assert abs(double[0] / (2 * shift[0]) - 1) < 0.02

# --- light-mass ladder: another wall displacement
light_hard = grid_levels(M_LIGHT, linear)[0]
light_finite = grid_levels(M_LIGHT, linear, flat_oxide)[0]
light_shift = light_hard - light_finite
light_lead = FIELD * wall_shift(M_LIGHT)
light_corr = light_lead * (1 + (0.5 - M_OX / M_LIGHT / 3)
                           * light_hard[0] / U0)
assert abs(light_shift[0] / light_corr - 1) < 0.02
assert abs(light_shift[0] / shift[0] / (M_CH / M_LIGHT) - 1) < 0.06

# --- series of the scaled shift s in d0 = delta0/ell, through fourth order
mp.mp.dps = 40
series_error = 0.0
for r_text in ('0.55', '2.6'):
    for n in (1, 3):
        r, a, d0 = mp.mpf(r_text), -mp.airyaizero(n), mp.mpf('1e-4')

        def condition(s):
            d = d0 / mp.sqrt(1 - (a - s) * d0**2 / r)
            return mp.airyai(s - a) - d * mp.airyai(s - a, derivative=1)

        root = mp.findroot(condition, (d0, d0 * mp.mpf('1.001')))
        fourth = (root - d0 - a * (1 / (2 * r) - mp.mpf(1) / 3) * d0**3) / d0**4
        series_error = max(series_error,
                           float(abs(fourth - (0.25 - 1 / (2 * r)))))
assert series_error < 1e-2

# --- tilted oxide
field_ox = FIELD * EPS_CH / EPS_OX
tilted = grid_levels(M_CH, linear, lambda z: U0 + field_ox * z)[0]
tilt_extra = finite[0] - tilted[0]
kappa1 = np.sqrt(M_OX * (U0 - finite[0]) / KIN)
tilt_formula = shift[0] * field_ox / (4 * kappa1 * (U0 - finite[0]))
assert abs(tilt_extra / tilt_formula - 1) < 0.1

# --- screened well: all inversion electrons in the lowest subband
n_total = EPS_CH * const.epsilon_0 * FIELD * 1e9 / const.e * 1e-18
n_dep = n_total - N_INV
width_dep = n_dep / N_ACC
assert width_dep > L_CH
density = psi_hard[:, 0]**2
z_full = np.append(0.0, z_hard)
previous = hard[0]
for iteration in range(40):
    inside = STEP * (np.cumsum(density) - density / 2)
    force = FIELD / n_total * (n_dep * (1 - z_hard / width_dep)
                               + N_INV * (1 - inside))
    force_full = np.append(FIELD, force)
    v_full = np.append(0.0, np.cumsum(STEP * (force_full[1:]
                                               + force_full[:-1]) / 2))

    def screened(z):
        return np.interp(z, z_full, v_full)

    scr_hard, _, scr_psi = grid_levels(M_CH, screened)
    change, previous = abs(scr_hard[0] - previous), scr_hard[0]
    if change < 1e-9:
        break
    density = 0.5 * density + 0.5 * scr_psi[:, 0]**2
assert change < 1e-8
scr_shift = scr_hard - grid_levels(M_CH, screened, flat_oxide)[0]
mean_force = STEP * (scr_psi**2).T @ force
slope = (4 * scr_psi[0] - scr_psi[1]) / (2 * STEP)
assert np.max(abs(KIN / M_CH * slope**2 / mean_force - 1)) < 1e-3
assert np.max(abs(scr_shift / (delta0 * mean_force) - 1)) < 0.05
assert scr_shift[3] < 0.95 * scr_shift[0]

# --- first-order image energy in the channel for a very thick oxide;
# a metal gate behind T_OX would reduce it strongly
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image = (coulomb / (4 * EPS_CH) * (EPS_CH - EPS_OX) / (EPS_CH + EPS_OX)
         * STEP * (psi_hard**2).T @ (1 / z_hard))

# --- WKB escape through the tilted oxide, order of magnitude
exponent = 2 * quad(lambda z: np.sqrt(M_OX * (U0 + field_ox * z - finite[0])
                                      / KIN), -T_OX, 0)[0]
period = (2 * np.sqrt(2 * M_CH * const.m_e * finite[0] * const.e)
          / (const.e * FIELD * 1e9))
escape = period * np.exp(exponent)

# --- populations of both ladders in the unscreened well; the in-plane wave
# number of the light-ladder valleys, left out here, would speed up the decay
# in the oxide and clearly reduce that ladder's shift and its finite-wall share
kt = const.k * TEMP / const.e


def shares(heavy, light):
    energy = np.append(heavy, light)
    weight = np.repeat([2 * M_LIGHT, 4 * np.sqrt(M_CH * M_LIGHT)], COUNT)
    weight = weight * kt / (2 * np.pi * KIN)

    def filling(mu):
        return weight * np.logaddexp(0, (mu - energy) / kt)

    mu = brentq(lambda x: filling(x).sum() - N_INV, -1.0, 1.0)
    part = filling(mu) / N_INV
    return part[0], part[COUNT:].sum()


share_hard = shares(hard, light_hard)
share_finite = shares(finite, light_finite)

print(f"channel field: {FIELD*10:.2f} MV/cm")
print(f"oxide field: {field_ox*10:.2f} MV/cm")
print(f"barrier height U0: {U0:.2f} eV")
print(f"channel mass, oxide mass: {M_CH:.3f}, {M_OX:.3f} m_e")
print(f"mass ratio r = m_ox/m_ch: {ratio:.4f}")
print(f"relative permittivities, channel, oxide: {EPS_CH}, {EPS_OX}")
print(f"oxide thickness: {T_OX:.1f} nm")
print(f"hbar^2/(2 m_e): {KIN:.6f} eV nm^2")
print(f"Airy length: {ell:.4f} nm")
print(f"energy unit e F ell: {FIELD*ell*1e3:.3f} meV")
print(f"bare decay length 1/kappa0: {delta0/ratio:.4f} nm")
print(f"wall displacement delta0: {delta0:.4f} nm")
print(f"d0 = delta0/ell: {delta0/ell:.4f}")
print(f"leading common shift: {leading*1e3:.3f} meV")
print(f"shift without mass weighting: {unweighted*1e3:.3f} meV")
for i in range(COUNT):
    print(f"n={i+1}: Airy number a_n {ZEROS[i]:.4f}")
    print(f"  hard {hard_formula[i]*1e3:.2f}, finite {matched[i]*1e3:.2f} meV")
    print(f"  shift {shift[i]*1e3:.3f}, formula {corrected[i]*1e3:.3f} meV")
print(f"spread of the four shifts: {np.ptp(shift)*1e3:.3f} meV")
print(f"largest shift change, mesh {2*STEP} to {STEP} nm: "
      f"{mesh_change*1e3:.5f} meV")
print(f"n=1 shift at doubled field: {double[0]*1e3:.3f} meV")
print(f"largest error of fourth-order coefficient: {series_error:.1e}")
print(f"light ladder mass: {M_LIGHT:.2f} m_e")
print(f"light ladder delta0: {wall_shift(M_LIGHT):.4f} nm")
print(f"light ladder n=1 hard, finite: {light_hard[0]*1e3:.2f}, "
      f"{light_finite[0]*1e3:.2f} meV")
print(f"light ladder n=1 shift, leading: {light_shift[0]*1e3:.2f}, "
      f"{light_lead*1e3:.2f} meV")
print(f"extra n=1 lowering by oxide tilt, grid: {tilt_extra*1e3:.4f} meV")
print(f"same, estimate: {tilt_formula*1e3:.4f} meV")
print(f"inversion, depletion density: {N_INV*1e14:.2e}, "
      f"{n_dep*1e14:.2e} cm^-2")
print(f"acceptor density: {N_ACC*1e21:.1e} cm^-3")
print(f"depletion width: {width_dep:.1f} nm")
for i in (0, 3):
    print(f"screened n={i+1}: mean field {mean_force[i]*10:.3f} MV/cm, "
          f"shift {scr_shift[i]*1e3:.3f} meV")
print(f"screened n=1 hard-wall level: {scr_hard[0]*1e3:.2f} meV")
print(f"thick-oxide image energy n=1, n=4: {image[0]*1e3:.2f}, {image[3]*1e3:.2f} meV")
print(f"WKB exponent, escape time: {exponent:.1f}, {escape:.0e} s")
print(f"temperature, kT: {TEMP:.0f} K, {kt*1e3:.2f} meV")
print(f"lowest-subband share, hard, finite: {share_hard[0]:.3f}, "
      f"{share_finite[0]:.3f}")
print(f"light-ladder share, hard, finite: {share_hard[1]:.3f}, "
      f"{share_finite[1]:.3f}")
print("success")
```

Running it gives:

```
channel field: 0.50 MV/cm
oxide field: 1.50 MV/cm
barrier height U0: 3.10 eV
channel mass, oxide mass: 0.916, 0.500 m_e
mass ratio r = m_ox/m_ch: 0.5459
relative permittivities, channel, oxide: 11.7, 3.9
oxide thickness: 3.0 nm
hbar^2/(2 m_e): 0.038100 eV nm^2
Airy length: 0.9405 nm
energy unit e F ell: 47.024 meV
bare decay length 1/kappa0: 0.1568 nm
wall displacement delta0: 0.0856 nm
d0 = delta0/ell: 0.0910
leading common shift: 4.279 meV
shift without mass weighting: 7.839 meV
n=1: Airy number a_n 2.3381
  hard 109.95, finite 105.62 meV
  shift 4.325, formula 4.327 meV
n=2: Airy number a_n 4.0879
  hard 192.23, finite 187.87 meV
  shift 4.363, formula 4.363 meV
n=3: Airy number a_n 5.5206
  hard 259.60, finite 255.20 meV
  shift 4.395, formula 4.393 meV
n=4: Airy number a_n 6.7867
  hard 319.14, finite 314.72 meV
  shift 4.424, formula 4.419 meV
spread of the four shifts: 0.098 meV
largest shift change, mesh 0.01 to 0.005 nm: 0.00186 meV
n=1 shift at doubled field: 8.705 meV
largest error of fourth-order coefficient: 1.6e-03
light ladder mass: 0.19 m_e
light ladder delta0: 0.4126 nm
light ladder n=1 hard, finite: 185.74, 165.53 meV
light ladder n=1 shift, leading: 20.21, 20.63 meV
extra n=1 lowering by oxide tilt, grid: 0.0086 meV
same, estimate: 0.0086 meV
inversion, depletion density: 1.00e+12, 2.23e+12 cm^-2
acceptor density: 4.0e+17 cm^-3
depletion width: 55.8 nm
screened n=1: mean field 0.413 MV/cm, shift 3.597 meV
screened n=4: mean field 0.332 MV/cm, shift 2.925 meV
screened n=1 hard-wall level: 103.49 meV
thick-oxide image energy n=1, n=4: 13.66, 6.66 meV
WKB exponent, escape time: 36.2, 2e+02 s
temperature, kT: 300 K, 25.85 meV
lowest-subband share, hard, finite: 0.766, 0.660
light-ladder share, hard, finite: 0.197, 0.308
success
```
